CLOSED CONDITIONER TRACKS AT RATIONAL SWEEP RATIOS

Claim. Let the pad make p/q turns, in lowest terms, during one sweep cycle of a non-rotating conditioner. Then the outward passes of one diamond cross a circle of radius r at q azimuths of the pad, 2πr/q apart along the circle. After q cycles the diamond runs in its own old tracks. The local spacing of the outward tracks, taken normal to the motion, is

  s = (2πr/q) sin α,

where α is the angle between track and circle. For a diamond that moves on a radial line with speed u, tan α = u/(Ωr).

1. PREMISES AND CONVENTIONS

(a) The pad is a flat disk that turns counterclockwise about its centre at constant angular speed Ω > 0.
(b) The conditioner does not spin. Its sweep is periodic with cycle time T.
(c) One diamond is followed. It is a point that stays in contact with the pad. "Track" means the path of this point on the pad, without width.
(d) In the laboratory the diamond has polar coordinates r(t), ψ(t) about the pad centre. By (b), both are periodic with period T. The diamond does not pass through the centre, and ψ returns to its own value after a cycle, not to that value plus a full turn.
(e) Each cycle has one outward pass from r₁ to r₂ and one inward pass back. On the outward pass dr/dt = u > 0 for r₁ < r < r₂, so each radius in between is crossed outward once per cycle.
(f) The diamond slides backward (clockwise) over the pad throughout: Ω − dψ/dt > 0.

Azimuth φ is measured from a mark on the pad, counterclockwise, and azimuths that differ by 2π are the same. The number of pad turns per sweep cycle is

  ν = ΩT/(2π).

Sections 2 to 6 take ν = p/q, with p and q positive integers without common factor.

2. MOTION SEEN FROM THE PAD

At time t the mark on the pad has turned through Ωt. Hence the diamond has the pad azimuth

  φ(t) = ψ(t) − Ωt.

One cycle later r and ψ have returned, while Ωt has grown by ΩT = 2πν:

  r(t + T) = r(t),  φ(t + T) = φ(t) − 2πν.   (1)

So each cycle draws the same curve as the cycle before it, turned about the pad centre by −2πν. Everything about the count of tracks follows from (1).

3. THE q AZIMUTHS

Fix r between r₁ and r₂. Let the outward pass of cycle n = 0 cross this radius at time τ(r) and pad azimuth

  g(r) = ψ(τ(r)) − Ωτ(r).

By (1), the outward pass of cycle n crosses it at

  φₙ = g(r) − 2πnp/q.   (2)

When do two passes n and n′ cross at the same azimuth? Their azimuths must differ by a whole number of turns:

  (n − n′)p/q = integer.

So q divides (n − n′)p. As q and p have no common factor, q divides n − n′. Conversely, if q divides n − n′, the left side is an integer. Therefore

  φₙ = φₙ′ (mod 2π) if and only if n = n′ (mod q).   (3)

Passes 0, 1, …, q − 1 thus give q different azimuths, and each later pass repeats one of them.

Where do they lie? Write np = kₙ + q·(integer), with the remainder kₙ in 0, 1, …, q − 1. Then φₙ = g(r) − 2πkₙ/q (mod 2π). The q remainders are different by (3), and there are q possible values, so each value occurs once. The azimuths are g(r) plus all multiples of 2π/q. They are equally spaced, and the arc between neighbours is

  a = 2πr/q.   (4)

The numerator p does not enter (4). It sets the order in which the places are filled. For p/q = 7/5 the remainders of 7n on division by 5 are 0, 2, 4, 1, 3 for n = 0 to 4. The pass next to pass 0 is then pass 3, on one side, and pass 2, on the other.

In general the neighbour with remainder 1 is cut m cycles after pass 0, where mp leaves the remainder 1 on division by q. For q > 1 such an m exists among 1, …, q − 1, because every remainder occurs once and m = 0 gives 0.

4. CLOSURE AFTER q CYCLES

Apply (1) q times:

  r(t + qT) = r(t),  φ(t + qT) = φ(t) − 2πp.

The second shift is p whole turns, so the diamond is back at the same point of the pad. This holds for every t, on outward and inward passes alike. The path is a closed curve, and from cycle q + 1 on no new track is cut.

Could it close sooner? Closure after m cycles needs mp/q to be an integer, hence q divides m. The smallest such m is q.

Consequences:

• The closing time is qT. During it the pad makes p turns.
• After M ≥ q cycles the diamond has made M outward passes on q different tracks. The share of passes that cut a new track is q/M, which falls to zero as M grows.
• After M < q cycles there are M different tracks. Their M gaps on the circle add up to 2πr, so the largest gap is at least 2πr/M. A large q therefore gives a fine pattern after enough cycles, not before.

5. ANGLE BETWEEN TRACK AND CIRCLE

Relative to the pad the diamond has the radial velocity u and the azimuthal velocity

  r dφ/dt = r(dψ/dt − Ω) = −w,  w = r(Ω − dψ/dt) > 0.

The angle α between track and circle, taken between 0 and π/2, obeys

  tan α = u/w.   (5)

The slope of the track in polar coordinates is

  dg/dr = (dφ/dt)/(dr/dt) = −w/(ru) = −cot α / r.   (6)

Diamond on a radial line. If the sweep carries the diamond along a fixed radius in the laboratory, ψ is constant, w = Ωr, and

  tan α = u/(Ωr).   (7)

Diamond beside the radial line. Let the conditioner be carried in a straight line, parallel to the x axis, at velocity v > 0 on the outward pass. Let the diamond have the coordinates x(t) > 0 and y = b. As the conditioner does not spin, b is constant. From r² = x² + b² and ψ = arctan(b/x),

  u = vx/r,  dψ/dt = −vb/r²,  w = Ωr + vb/r.

Hence

  tan α = vx/(Ωr² + vb).   (8)

For b = 0, x = r and (8) returns to (7). The count of q azimuths and the closure did not use b, so they hold for every diamond that meets the premises of section 1. The angle, by contrast, depends on b. On the outward pass, premise (f) reads Ωr² + vb > 0.

6. SPACING NORMAL TO THE MOTION

A counting function

By section 3, a point (r, φ) lies on an outward track if and only if φ − g(r) is a multiple of 2π/q. Define

  N(r, φ) = (q/2π)[φ − g(r)].   (9)

The outward tracks are the curves on which N is an integer. Follow φ continuously along a path, without resetting it after a full turn. Then N changes by 1 from one track line to the next. Two lines whose N differs by q belong to the same pass, one pad turn apart. For q = 1 all lines are turns of a single track.

The number of lines met per unit length, on a path normal to them, is |∇N|. Its reciprocal is the local spacing:

  s = 1/|∇N|.

Evaluation

The two components of the gradient in polar coordinates are, with (6),

  ∂N/∂r = −(q/2π) dg/dr = (q/2πr) cot α,
  (1/r) ∂N/∂φ = q/(2πr).

So

  |∇N| = (q/2πr) √(1 + cot²α) = q/(2πr sin α),

since 1 + cot²α = 1/sin²α and sin α > 0. This gives

  s = (2πr/q) sin α.   (10)

The geometry behind it: parallel straight lines that meet a given direction at angle α, a distance a apart along that direction, lie a sin α apart along their normal. Here the direction is the tangent of the circle and a is the arc (4).

Meaning for curved tracks

Tracks are curved and s varies with r. Let a path run normal to the tracks from one line to the next, and let ℓ be its length. Along it N changes by 1 at the rate 1/s, so

  ∫ dℓ/s = 1.

If s lies between s_min and s_max on this path, then ℓ/s_max ≤ 1 ≤ ℓ/s_min, that is

  s_min ≤ ℓ ≤ s_max.   (11)

No smallness of the gap was needed. Both lines and the path between them must lie in r₁ < r < r₂.

Check by track length

Take the ring from r to r + dr. Each of the q outward tracks crosses it once, with length dr/sin α. The area of the ring is 2πr dr. The track length per unit area is therefore

  q/(2πr sin α) = 1/s,

as it must be for lines a distance s apart.

Explicit forms

With sin α = u/√(u² + w²), (10) becomes

  s = 2πru / [q√(u² + w²)].

On a radial line, w = Ωr:

  s = 2πru / [q√(u² + Ω²r²)].

Beside it, with (8):

  s = 2πvx / [q√(v² + Ω²r² + 2vbΩ)].

The last root follows from u² + w² = v²(x² + b²)/r² + Ω²r² + 2vbΩ and x² + b² = r².

7. CONSTANT SWEEP SPEED ON A RADIAL LINE

Let the diamond move on a radial line, outward for T/2 and inward for T/2, at the same constant speed and without a stop at the ends. With the stroke r₂ − r₁,

  u = 2(r₂ − r₁)/T.

Radial pitch

Here g(r) = constant − Ωr/u. Along a fixed pad azimuth N changes by qΩ/(2πu) per unit radius, so the radial distance between neighbouring outward lines is

  h = 2πu/(qΩ).   (12)

Insert Ω = 2πp/(qT):

  h = uT/p = 2(r₂ − r₁)/p.   (13)

The pitch is the stroke divided by p/2. The speed does not appear separately: a given stroke and a given p fix h. From (7), Ωr = u cot α, so (10) can be written

  s = h cos α.   (14)

As r grows, α falls and s rises towards h, while remaining below h.

Inward passes

The inward passes also cross each radius at q equally spaced azimuths, because (1) holds for them too. In one cycle the inward crossing of r follows the outward one after the time 2(r₂ − r)/u. The two sets of azimuths are thus turned against each other by 2(r₂ − r)Ω/u. They coincide where this is a multiple of 2π/q:

  r₂ − r = jπu/(qΩ) = jh/2,  j = 0, 1, 2, …   (15)

At these radii outward and inward tracks meet, and the circle carries q crossing points. At other radii inside the stroke it carries 2q. Neither family fills the gaps of the other with new lines in later cycles, since both are closed after q cycles.

8. A RATIO SLIGHTLY OFF p/q

Let ν = p/q + δ with δ ≠ 0. After q cycles (1) gives the shift

  −2πq(p/q + δ) = −2πqδ (mod 2π).

The pattern of q crossings creeps by 2πq|δ| per q cycles. Suppose this creep is smaller than the gap 2π/q, that is q²|δ| < 1. The creep adds up to one gap after 1/(q²|δ|) blocks of q cycles, which is

  M = 1/(q|δ|) cycles.   (16)

If M is not a whole number, it marks where the continued creep reaches the gap width, between two cycles.

If ν is irrational, no pass repeats an earlier one: a coincidence of passes n and n′ would make (n − n′)ν an integer and ν rational.

9. NUMERICAL ILLUSTRATION

Given: a pad at 60 rpm and 10 sweep cycles per minute. The sweep is that of section 7, for a model diamond with assumed end radii r₁ = 50 mm and r₂ = 350 mm. The spacing is evaluated at the assumed radius r = 200 mm.

Step 1, the ratio. Pad turns per cycle:

  ν = 60/10 = 6.

This is a whole number, so p = 6 and q = 1. The track closes after one cycle, T = 6 s. Each later cycle retraces it.

Step 2, the speeds.

  u = 2(r₂ − r₁)/T = 100 mm/s
  Ωr = 1260 mm/s

Step 3, the angle.

  tan α = u/(Ωr) = 0.0796,  α = 4.55°

Step 4, the spacing. With q = 1 the arc a is the whole circumference, 1257 mm: the outward pass crosses this circle at one azimuth. Then

  s = 2πr sin α = 99.7 mm.

The radial pitch from (13) is h = 2(r₂ − r₁)/p = 100 mm, and h cos α gives the same s.

Step 5, direct check. Take the point of the track at radius r. At the angle χ from it, in the sense in which the outward track runs, the next outer turn has the radius

  R(χ) = r + h + uχ/Ω,

and its straight distance d from the point obeys

  d² = r² + R² − 2rR cos χ.

The minimum over |χ| ≤ 1 is d = 99.79 mm, against s = 99.68 mm from (10).

Step 6, the inward pass. By (15) it meets the outward pass at radii h/2 = 50 mm apart, counted from r₂. The chosen radius is one of them, with j = 3, so this circle has a single crossing point for both passes together.

Step 7, a closed track with more lines. Let the pad speed be reset to an assumed 61 rpm with the sweep unchanged. Then ν = 61/10. The numerator exceeds a multiple of the denominator by 1, so the fraction is in lowest terms and q = 10. The spacing at the same radius becomes

  s = 9.81 mm,

reached after 10 cycles. Equation (16), with q = 1 and δ = 1/10 for the departure from the old ratio, gives the same number of cycles.

In this model, at 60 rpm, one diamond leaves its outward lines 99.7 mm apart at r = 200 mm, however long the conditioning lasts.